# Gauging a time-dependent lead voltage into a phase on the contact hopping

## 1. What the answer can look like

Let every orbital of one lead have the same added potential energy \(U(t)\). An isolated lead feels no force from it: all its one-electron states shift together. The potential can matter only through the phase of the lead relative to whatever the lead is connected to.

In a short interval \(dt\) the potential enters the Schrödinger equation through \(U\,dt\), and with \(\hbar\) this makes the dimensionless number \(U\,dt/\hbar\). The lead's own energies cannot enter, because a uniform shift commutes with the lead Hamiltonian. Successive increments therefore add, and

\[
\varphi(t)=\frac{c}{\hbar}\int_{t_0}^{t}U(t')\,dt' ,
\]

with \(c\) a pure number. Its value and sign, and the place where the phase appears, need the dynamics.

The electron charge is \(-e\), with \(e>0\), so a lead voltage \(V(t)\) gives \(U(t)=-eV(t)\). I take \(U\) to be bounded; it may jump, and \(\varphi\) is then still continuous.

## 2. One lead orbital and one dot orbital

Let \(a\) be the amplitude on a lead orbital of zero energy, \(b\) that on a dot orbital of energy \(\varepsilon\), and \(\tau\) the matrix element for hopping from the dot into the lead:

\[
i\hbar\dot a=U(t)\,a+\tau b,\qquad i\hbar\dot b=\varepsilon b+\tau^*a .
\]

Define \(a'=e^{i\varphi}a\). The product rule gives

\[
i\hbar\dot a'=e^{i\varphi}\,i\hbar\dot a-\hbar\dot\varphi\,a'
=(U-\hbar\dot\varphi)\,a'+\tau e^{i\varphi}b .
\]

The potential disappears if \(\hbar\dot\varphi=U\), so \(c=1\). In the second equation \(a=e^{-i\varphi}a'\), hence

\[
i\hbar\dot a'=\tau e^{i\varphi}b,\qquad i\hbar\dot b=\varepsilon b+\tau^*e^{-i\varphi}a' .
\]

The hop into the lead carries \(e^{i\varphi}\) and the reverse hop its conjugate, so the Hamiltonian stays Hermitian.

**Limit: constant \(U\), weak hopping.** Start at \(t_0=0\) with \(b=1\), \(a=0\). To lowest order \(b=e^{-i\varepsilon t/\hbar}\), and \(\varphi=Ut/\hbar\). With \(\delta=U-\varepsilon\),

\[
a'(t)=-\frac{i\tau}{\hbar}\int_0^t e^{i\delta t'/\hbar}dt',\qquad
|a'|^2=\frac{4|\tau|^2}{\delta^2}\sin^2\frac{\delta t}{2\hbar}.
\]

The original two-level problem has the full solution

\[
|a|^2=\frac{|\tau|^2}{|\tau|^2+\delta^2/4}\,\sin^2\!\left(\frac{t}{\hbar}\sqrt{|\tau|^2+\delta^2/4}\right),
\]

which reduces to the same expression for \(|\tau|\ll|\delta|/2\) and times short enough that the small frequency shift does not accumulate. The energy mismatch has become a rotating hop.

## 3. A whole lead, with interactions

Let \(c_j^\dagger\) create an electron in lead orbital \(j\), \(d_m^\dagger\) one in orbital \(m\) outside the lead, and \(N_L=\sum_j c_j^\dagger c_j\). Write

\[
H=H_0+K+K^\dagger+U(t)N_L,\qquad K=\sum_{jm}\tau_{jm}c_j^\dagger d_m .
\]

\(H_0\) holds everything else: the lead, the dot, other leads and interactions. The assumption on it is \([H_0,N_L]=0\). Density interactions satisfy this, even between lead and dot.

Generalize the change of amplitude to \(|\psi'\rangle=W|\psi\rangle\) with \(W=e^{i\varphi N_L}\). Since \(\dot W=i\dot\varphi N_LW\),

\[
i\hbar\,\partial_t|\psi'\rangle=\left(WHW^\dagger+i\hbar\dot WW^\dagger\right)|\psi'\rangle
=\left(WHW^\dagger-\hbar\dot\varphi N_L\right)|\psi'\rangle .
\]

To transform \(K\), use the fermion anticommutators:

\[
\begin{aligned}
c_k^\dagger c_kc_j^\dagger-c_j^\dagger c_k^\dagger c_k
&=c_k^\dagger(\delta_{kj}-c_j^\dagger c_k)-c_j^\dagger c_k^\dagger c_k\\
&=\delta_{kj}c_k^\dagger ,
\end{aligned}
\]

because \(c_k^\dagger c_j^\dagger=-c_j^\dagger c_k^\dagger\). Summing over \(k\) gives \([N_L,c_j^\dagger]=c_j^\dagger\). Therefore

\[
\frac{d}{d\varphi}\left(Wc_j^\dagger W^\dagger\right)=iW[N_L,c_j^\dagger]W^\dagger=i\,Wc_j^\dagger W^\dagger ,
\]

and the value \(c_j^\dagger\) at \(\varphi=0\) fixes \(Wc_j^\dagger W^\dagger=e^{i\varphi}c_j^\dagger\). The operators \(d_m\) commute with \(N_L\), so \(WKW^\dagger=e^{i\varphi}K\). \(H_0\) and \(N_L\) are unchanged. With \(\hbar\dot\varphi=U\) the two terms in \(N_L\) cancel:

\[
\boxed{H'=H_0+e^{i\varphi}K+e^{-i\varphi}K^\dagger,\quad
\varphi(t)=\frac1\hbar\int_{t_0}^tU\,dt'=-\frac e\hbar\int_{t_0}^tV\,dt'}
\]

The phase is thus the time integral of the voltage multiplied by \(-e/\hbar\), for the hop into the lead. No weak-coupling or mean-field step was taken.

A test on four orbitals (two in the lead, the dot, one beyond it) included density interactions inside the lead and across the contact. Both Schrödinger equations were solved for 3.7 ps under the voltage of section 7. The norm of \(W|\psi\rangle-|\psi'\rangle\), for unit vectors, was \(9\times10^{-11}\).

Energy is not invariant. From \(H'=WHW^\dagger-UN_L\),

\[
\langle H'\rangle'=\langle H\rangle-U\langle N_L\rangle .
\]

In the same test this reads \(0.2003-0.0504=0.1499\) meV, the value found directly in the transformed problem.

**Limit: the same potential everywhere.** Give orbital \(i\), inside or outside the lead, its own \(U_i\), and set \(a_i'=e^{i\varphi_i}a_i\) with \(\hbar\dot\varphi_i=U_i\). The steps of section 2 turn a hop \(h_{ij}\) from \(j\) to \(i\) into \(h_{ij}e^{i(\varphi_i-\varphi_j)}\). If all \(U_i\) are equal, every phase cancels and nothing is driven, as it should be. If \(U_i=U\) in the lead and zero elsewhere, the contact alone keeps a phase. If \(U_i\) varies inside the lead, hops there acquire phases too, and a single contact phase no longer suffices.

## 4. The initial state

The lower limit \(t_0\) gives \(W(t_0)=1\), so both problems start from the same state, even one correlated across the contact. Another lower limit adds a constant \(\chi\) to \(\varphi\). The initial density matrix must then become

\[
\rho'(t_0)=e^{i\chi N_L}\rho(t_0)e^{-i\chi N_L}.
\]

**Limit: lead initially decoupled.** If \(\rho(t_0)\) commutes with \(N_L\), this rotation does nothing and \(\chi\) is free. If there is coherence across the contact, it matters. With \(\chi=1\) rad in the four-orbital test, the largest error in an orbital occupation was 0.034 without the rotation and \(10^{-11}\) with it.

## 5. The current operator carries the phase

\(K\) raises \(N_L\) by one, so \([K,N_L]=-K\) and \([K^\dagger,N_L]=K^\dagger\). Then

\[
\frac{d\langle N_L\rangle}{dt}=\frac i\hbar\langle[H,N_L]\rangle
=\frac i\hbar\langle K^\dagger-K\rangle=\frac2\hbar\,\mathrm{Im}\langle K\rangle .
\]

The lead's charge is \(-eN_L\) up to a constant. The conventional current out of the lead is minus its rate of change:

\[
I=e\frac{d\langle N_L\rangle}{dt}=\frac{2e}\hbar\mathrm{Im}\langle K\rangle
=\frac{2e}{\hbar}\mathrm{Im}\langle e^{i\varphi}K\rangle' .
\]

The last step inserts \(|\psi\rangle=W^\dagger|\psi'\rangle\). A positive voltage lowers the electron energy in the lead and tends to draw electrons in, which is a positive \(I\).

**Limit: a very short pulse.** Let the voltage act for a time much shorter than every time scale of \(H_0+K+K^\dagger\), with finite area \(\int V\,dt\). In the transformed problem the state has no time to change, while the contact phase moves from 0 to \(\varphi=-(e/\hbar)\int V\,dt\). If the system was in equilibrium with no current, \(\langle K\rangle=k_0\) was real, and just after the pulse

\[
I=\frac{2e}\hbar k_0\sin\varphi .
\]

For a pulse area \(h/e\) the phase is \(-2\pi\): Hamiltonian and state are both back where they were, and in this limit the pulse leaves no trace.

## 6. What the rest of the system sees

For a lead without interactions, let \(h\) be its one-electron matrix. Since \(U\) multiplies the unit matrix, the propagator factorizes:

\[
u(t,t')=e^{-ih(t-t')/\hbar}\,e^{-i[\varphi(t)-\varphi(t')]} .
\]

An excursion from the dot into the lead at \(t'\) and back at \(t\) contributes \(\tau^\dagger u\,\tau\) to the dot's self-energy, which gains the same factor. The transformed picture agrees: the outward hop supplies \(e^{i\varphi(t')}\) and the return hop \(e^{-i\varphi(t)}\).

Suppose the lead was prepared in isolation, with eigenenergies \(\varepsilon_k\) and occupations \(f(\varepsilon_k)\). Then

\[
\langle c_k^\dagger(t')c_k(t)\rangle=f(\varepsilon_k)\,e^{-i\varepsilon_k(t-t')/\hbar}\,e^{-i[\varphi(t)-\varphi(t')]} .
\]

**Limit: constant \(U\).** The oscillation now has energy \(E=\varepsilon_k+U\). Define the contact width \(\Gamma(E)=2\pi\sum_k|\tau_k|^2\delta(E-\varepsilon_k)\). The electrons supplied at energy \(E\) are weighted by \(\Gamma(E-U)f(E-U)\): band and filling move together. Shifting the chemical potential alone would give \(\Gamma(E)f(E-U)\), a different problem. The two weights agree where \(\Gamma\) is constant over the energies involved.

## 7. A dc voltage with an oscillation

Take \(V=V_{dc}+V_{ac}\cos\omega t\) for \(t>0\), with \(t_0=0\). Integration gives

\[
\varphi(t)=-\frac{eV_{dc}t}\hbar-\alpha\sin\omega t,\qquad \alpha=\frac{eV_{ac}}{\hbar\omega}.
\]

The Bessel expansion \(e^{-i\alpha\sin\theta}=\sum_nJ_n(\alpha)e^{-in\theta}\) then yields

\[
e^{i\varphi(t)}=\sum_{n=-\infty}^{\infty}J_n(\alpha)\,e^{-i(eV_{dc}+n\hbar\omega)t/\hbar}.
\]

A dot electron of energy \(\varepsilon\) is coupled to unshifted lead energies \(\varepsilon+eV_{dc}+n\hbar\omega\), with amplitude proportional to \(J_n\). For \(\alpha\to0\), \(J_0\to1\) and \(J_{\pm1}\to\pm\alpha/2\), so the dc shift remains with weak one-quantum sidebands.

The example is a spinless level at 0.20 meV between two chains of 60 sites, with lead hopping 2.527 meV and contact hopping 0.50 meV. The chains are half filled at 1 K, and the initial state is the coupled equilibrium. The left chain receives \(V_{dc}=0.30\) mV and \(V_{ac}=0.50\) mV at 100 GHz. With \(\hbar\omega=0.4136\) meV,

\[
\alpha=\frac{0.50}{0.4136}=1.209 .
\]

The weights \(J_n^2\) are 0.444 for \(n=0\), 0.251 for each of \(n=\pm1\) and 0.026 for each of \(n=\pm2\). They are weights of the hopping phase, not shares of the current.

At \(t=2.5\) ps, a quarter period, \(\omega t=\pi/2\) and

\[
\varphi=-\frac{0.30}{0.4136}\,\frac\pi2-1.209=-1.139-1.209=-2.348\ \text{rad}.
\]

The current was found in two ways: by differentiating \(N_L(t)\) in the original problem, and from the phased current operator in the transformed one. Over the 15 ps run, which ends before the 15.6 ps round trip of the lead, they differ by at most \(1.0\times10^{-4}\) nA, with a peak current of 15.8 nA. Leaving the phase out of the current operator, while keeping it in the Hamiltonian, gives errors of up to 43 nA.

The voltage is 0.30 mV at both 2.5 and 7.5 ps, yet the current is 1.5 nA at the first time and 6.2 nA at the second. It is therefore not a function of the instantaneous voltage. The dot does not follow the drive adiabatically: a constant 0.30 mV would give 3.7 nA. The level width from the two contacts, \(2\times0.198\) meV, is close to \(\hbar\omega\) here, but the lag does not need that: at 25 GHz the currents at a quarter and three quarters of a period are still 2.7 and 6.2 nA. The mean over the last period is 2.0 nA. With leads of 150 sites, run to 35 ps, it stays at 2.0 nA over the next two periods, and the values 1.5 and 6.2 nA recur two periods later, so they are not a switch-on transient. The longer leads move the tabulated currents at 10 and 12.5 ps by 0.2 and 0.1 nA.

## 8. Pairing in the lead

A fixed pairing term \(\Delta c_i^\dagger c_j^\dagger+\text{h.c.}\) changes \(N_L\) by two, so it violates the assumption on \(H_0\). Each creation operator contributes one phase:

\[
W\,\Delta c_i^\dagger c_j^\dagger W^\dagger=\Delta e^{2i\varphi}c_i^\dagger c_j^\dagger .
\]

With such a term added to the four-orbital test, the state error was \(8\times10^{-11}\) with the doubled phase and 0.79 with none.

If \(\Delta\) is instead determined self-consistently by the lead's pair amplitude, it follows the potential. From \(Wc_jW^\dagger=e^{-i\varphi}c_j\),

\[
\langle c_jc_i\rangle=e^{-2i\varphi}\langle c_jc_i\rangle' ,
\]

so \(\Delta=e^{-2i\varphi}\Delta'\). The two factors cancel, and the voltage again appears only at the contact.

## 9. Beside a real device

The parameters are in the rough range of a gate-defined GaAs quantum dot: effective mass ratio 0.067, relative permittivity about 13, sheet density \(1.4\times10^{11}\) cm\(^{-2}\). The contacts are strong: the level width exceeds the thermal energy. A real device can break the assumption that the potential is uniform up to the contact. With all other settings held fixed, letting the potential fall off in equal steps over the last three lead sites (15 nm apart) changes the current by 19 %, as the rms change relative to the rms current over the last period. Letting 10 % of the drive reach the dot changes it by 14 % (15 % with leads of 150 sites). Giving the ac potential the shape of a standing plasmon wave of an unscreened electron sheet, with its maximum at the contact, changes it by 0.6 %. The 41 µm wavelength is long compared with the 0.90 µm lead, so the potential varies by only about 1 % there. The change depends on lead length and time: with leads of 150 sites it is 0.2 % over the same period and 2.3 % two periods later. A node near the contact would not be a small change. Nor is the change small where metal gates cover the lead: a gate at distance \(d\) slows the plasmon, \(\omega^2=ne^2q/[m\epsilon(1+\coth qd)]\), with sheet density \(n\), mass \(m\), permittivity \(\epsilon\) and wave number \(q\). For \(d=100\) and 50 nm along the whole lead the wavelength falls to 6.9 and 5.0 µm, and the current changes by 19 % and 35 %. The grid also makes the Fermi velocity 0.71 of the parabolic-band value at the same Fermi energy. Doubling the lead hopping at fixed level width shifts the currents quoted in section 7 by up to 0.4 nA, and raises the largest error of the current operator without its phase from 43 to 51 nA.

Charging can be more serious for the current itself. A dot of 50 nm radius, treated as an isolated disc, has a charging energy of 3.5 meV, far above the level width and the thermal energy of 0.086 meV; nearby gates would reduce it. In a mean-field estimate, where the dot level shifts by the charging energy times the change in dot occupation, the current changes by 40 % for 3.5 meV and by 16 % for 1 meV. This shift is only a stand-in. A single spinless level has no charging interaction with itself, since the interaction acts between opposite spins or different levels, and for a charging energy well above the level width a mean field does not describe Coulomb blockade. The mean level spacing estimated from the dot area, 0.91 meV (single gaps can be two to three times larger), is comparable with the largest drive energy, 0.80 meV. The nanoampere values therefore describe the one-level model and do not predict a device current. The equivalence survives both corrections, since charging conserves \(N_L\) and the hops between the lead and additional dot levels belong to \(K\), where they carry the same phase. The numerical output below lists the remaining values.

## Table of computed values

```
effective mass ratio (rough) 0.067
relative permittivity (rough) 12.9
grid spacing 15.0 nm, sites per lead 60
lead hopping J 2.527 meV
contact hopping Jc 0.50 meV, dot level 0.20 meV
level width per lead 2Jc^2/J 0.198 meV
temperature 1.0 K, kT 0.0862 meV
V_dc 0.30 mV, V_ac 0.50 mV
frequency 100 GHz, hbar*omega 0.4136 meV
alpha = e V_ac/(hbar omega) 1.2090
run time 15.00 ps, lead round trip 15.63 ps
t (ps), V (mV), phi (rad), I original (nA), I transformed (nA)
  2.5   0.300  -2.3484    1.5366    1.5366
  5.0  -0.200  -2.2789   -7.3481   -7.3481
  7.5   0.300  -2.2094    6.2481    6.2482
 10.0   0.800  -4.5578    6.6848    6.6849
 12.5   0.300  -6.9062    1.6644    1.6644
mean current, last period 2.0203 nA
peak current 15.759 nA
largest current difference 1.0e-04 nA
largest N_L difference 2.2e-06 electrons
current error if operator lacks phase 43.40 nA
lead propagator from 9.0 to 10.0 ps: size 0.0461
its phase-rule error 1.8e-08
sideband weight n = +-0: 0.4444
sideband weight n = +-1: 0.2506
sideband weight n = +-2: 0.0261
sideband weight n = +-3: 0.0011
interacting test: time 3.7 ps, state error 8.9e-11
energy original 0.2003 meV, transformed 0.1499 meV
U<N_L> 0.0504 meV
phase offset 1.0 rad: occupation error, rotated 9.5e-12
same, initial state not rotated 0.034
pairing with doubled phase: state error 8.2e-11
pairing with no phase: state error 0.789
NEGLECTED EFFECTS (rms current change over last period)
potential falling over last 3 lead sites 18.95 %
10 % of the drive leaking onto the dot 14.40 %
plasmon standing wave in the lead 0.55 %
lead sheet density 1.41e+11 cm^-2
plasmon wavelength 41.5 um
lead length 0.90 um
dot radius 50 nm, charging energy 3.51 meV
dot level spacing 0.91 meV
Fermi velocity, grid/parabolic band 0.707
```
